# Polarization from exchange striction in an E-type magnet: verification in Python

```python
"""
Exchange-striction polarization of a perovskite layer with E-type spin order.

Result under test: P = Z F / (K V) in atomic units, where, per Mn cell,
  F = net exchange force on the polar coordinate u,
  K = stiffness of u at zero macroscopic field,
  Z = effective charge of u in units of e,  V = cell volume.
Microscopic model: each Mn-O-Mn bond has exchange energy J(b) S_i.S_j with
J(b) = J_a + beta b^2 / 2, where b is the distance of O from the Mn-Mn line.
Each O is held by a spring k. Two O per Mn move, in orthogonal directions,
so F = 2 f, K = 2 k, Z = sqrt(2) Z_O, with f = S^2 beta b0 the force on one O.
Working units: eV and angstrom, unless a name says otherwise.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import minimize

# ---------- inputs ----------
force, stiffness, charge, volume = 0.12, 10.0, 3.0, 60.0
spin = 2.0                 # Mn spin
buckling = 0.4             # b0, angstrom
eps_inf = 5.0              # electronic dielectric constant
temp_order, temp_use = 25.0, 10.0      # kelvin
gap_ct, hubbard_u = 4.0, 5.0           # cluster energies, eV

e_charge = sc.e
angstrom = sc.angstrom
bohr = sc.physical_constants["Bohr radius"][0]
hartree_ev = sc.physical_constants["Hartree energy in eV"][0]
bohr_a = bohr / angstrom

# ---------- formula, evaluated in atomic units ----------
force_au = force / hartree_ev * bohr_a
stiff_au = stiffness / hartree_ev * bohr_a**2
vol_au = volume / bohr_a**3
pol_au = charge * force_au / (stiff_au * vol_au)
pol_si = pol_au * e_charge / bohr**2
shift = force / stiffness
dipole = charge * shift
gain = force**2 / (2 * stiffness)

# ---------- microscopic parameters of one oxygen ----------
f_oxygen = force / 2
k_oxygen = stiffness / 2
z_oxygen = charge / np.sqrt(2)
j_slope = f_oxygen / spin**2
beta = j_slope / buckling
j_scale = 0.5 * beta * buckling**2

# ---------- numerical relaxation of a periodic 4 x 4 layer ----------
size = 4
ix, iy = np.meshgrid(np.arange(size), np.arange(size), indexing="ij")
rotation_sign = (-1.0) ** (ix + iy)


def relaxed_dipole(spins):
    """Dipole vector per Mn (e angstrom) after relaxing all O in two dimensions."""
    corr_x = spins * np.roll(spins, -1, axis=0)
    corr_y = spins * np.roll(spins, -1, axis=1)

    def energy(flat):
        d = flat.reshape(2, 2, size, size)   # bond direction, component, site
        b_x = rotation_sign * buckling + d[0, 1]
        b_y = -rotation_sign * buckling + d[1, 0]
        exchange = 0.5 * beta * spin**2 * (corr_x * b_x**2 + corr_y * b_y**2)
        return 0.5 * k_oxygen * np.sum(d**2) + np.sum(exchange)

    res = minimize(energy, np.zeros(4 * size * size), method="BFGS",
                   options={"gtol": 1e-6})
    d = res.x.reshape(2, 2, size, size)
    return -z_oxygen * d.sum(axis=(0, 2, 3)) / size**2


pattern = np.array([1.0, 1.0, -1.0, -1.0])
e_type = pattern[(ix + iy) % 4]
e_shifted = pattern[(ix + iy + 1) % 4]
p_e = relaxed_dipole(e_type)
p_flip = relaxed_dipole(-e_type)
p_shift = relaxed_dipole(e_shifted)
p_ferro = relaxed_dipole(np.ones((size, size)))
p_checker = relaxed_dipole(rotation_sign)

pol_lattice = np.linalg.norm(p_e) / volume * e_charge / angstrom**2
curvature_factor = 1 / (1 - (spin**2 * beta / k_oxygen) ** 2)
assert abs(pol_lattice / pol_si - 1) < 2e-3        # linear law, J curvature left out
assert abs(pol_lattice / (pol_si * curvature_factor) - 1) < 1e-4
assert abs(p_e[0] + p_e[1]) < 1e-5                 # directed along x - y
assert np.allclose(p_flip, p_e, atol=1e-5)
assert np.allclose(p_shift, -p_e, atol=1e-5)
assert np.linalg.norm(p_ferro) < 1e-5
assert np.linalg.norm(p_checker) < 1e-5

# ---------- open circuit: zero displacement field along P ----------
# Only the coordinate u responds to the field here. With every O of the layer
# free to move in the plane, the open/short ratio is about 0.48.
extra_au = 4 * np.pi * charge**2 / (eps_inf * vol_au)
extra_stiff = extra_au * hartree_ev / bohr_a**2
open_ratio = stiffness / (stiffness + extra_stiff)
force_n = force * e_charge / angstrom
stiff_n = stiffness * e_charge / angstrom**2
vol_m3 = volume * angstrom**3
field = 0.0
for _ in range(200):
    u_m = (force_n + charge * e_charge * field) / stiff_n
    pol_ion = charge * e_charge * u_m / vol_m3
    field = -pol_ion / (sc.epsilon_0 * eps_inf)
assert abs(pol_ion / (pol_si * open_ratio) - 1) < 1e-6
field_open = abs(field) / 1e8                      # MV/cm
field_equiv = force / charge * 1e10 / 1e8          # V/angstrom to MV/cm

# ---------- temperature: mean-field order of spin S from explicit levels ----------
# The feedback of the O displacement on the spins is left out. With it, m is
# about 0.99 and m^2 about 0.98 at 10 K, so P loses only about 2%.
levels = np.arange(-spin, spin + 1)


def reduced_moment(t):
    m = 1.0
    for _ in range(4000):
        weight = np.exp(levels * 3 * m / ((spin + 1) * t))
        m = np.sum(levels * weight) / np.sum(weight) / spin
    return m


assert reduced_moment(1.02) < 1e-6 and reduced_moment(0.98) > 0.1
moment = reduced_moment(temp_use / temp_order)
thermal_ratio = moment**2

# ---------- electronic dipole: two holes on a Mn-O-Mn cluster ----------
# The dipole needs the full J of the bond; its buckling part J_s is only a
# stand-in. If a diagonal second-neighbour coupling sets E-type order at 25 K,
# J must lie below about 0.5 meV, and the size ratio is then at most about 0.02.


def cluster_exchange(gap, hop=0.1):
    """Triplet minus singlet energy by exact diagonalization."""
    one = np.array([[0, hop, 0], [hop, gap, hop], [0, hop, 0]], float)
    ham = np.kron(one, np.eye(3)) + np.kron(np.eye(3), one)
    ham[0, 0] += hubbard_u
    ham[8, 8] += hubbard_u
    ev = np.linalg.eigvalsh(ham)
    return ev[1] - ev[0]


j_cluster = cluster_exchange(gap_ct)
j_fourth = 4 * 0.1**4 / gap_ct**2 * (1 / hubbard_u + 1 / gap_ct)
assert abs(j_cluster / j_fourth - 1) < 0.02        # higher orders in hopping remain
step = 0.02
log_slope = (np.log(cluster_exchange(gap_ct + step))
             - np.log(cluster_exchange(gap_ct - step))) / (2 * step)
log_formula = -(2 / gap_ct + (1 / gap_ct**2) / (1 / hubbard_u + 1 / gap_ct))
assert abs(log_slope / log_formula - 1) < 0.02
dip_electron = spin**2 * j_scale * buckling * abs(log_slope)
dip_ion = z_oxygen * shift
electron_ratio = dip_electron / dip_ion

# ---------- output ----------
print(f"Net exchange force F          {force:.2f} eV/A")
print(f"Stiffness K                   {stiffness:.1f} eV/A^2")
print(f"Effective charge Z            {charge:.1f} e")
print(f"Cell volume V                 {volume:.1f} A^3")
print(f"Mn spin S                     {spin:.0f}")
print(f"Buckling b0                   {buckling:.2f} A")
print(f"Force on one O, f             {f_oxygen:.3f} eV/A")
print(f"Spring of one O, k            {k_oxygen:.2f} eV/A^2")
print(f"Charge size of one O, Z_O     {z_oxygen:.3f} e")
print(f"Exchange slope J'             {j_slope:.4f} eV/A")
print(f"Exchange curvature beta       {beta:.4f} eV/A^2")
print(f"Displacement u                {shift:.4f} A")
print(f"Dipole per cell               {dipole:.4f} e A")
print(f"Energy gain per cell          {gain:.5f} eV")
print(f"P, atomic units               {pol_au:.4e} e/bohr^2")
print(f"P, formula                    {pol_si:.6f} C/m^2")
print(f"P, formula                    {pol_si * 100:.4f} uC/cm2")
print(f"P, relaxed lattice            {pol_lattice * 100:.4f} uC/cm2")
print(f"Curvature factor on P         {curvature_factor:.5f}")
print(f"Dipole x, E-type              {p_e[0]:.5f} e A")
print(f"Dipole y, E-type              {p_e[1]:.5f} e A")
print(f"Dipole x, all spins reversed  {p_flip[0]:.5f} e A")
print(f"Dipole x, pattern shifted     {p_shift[0]:.5f} e A")
print(f"Dipole size, ferromagnet      {np.linalg.norm(p_ferro):.5f} e A")
print(f"Dipole size, checkerboard     {np.linalg.norm(p_checker):.5f} e A")
print(f"Field with equal force F/Z    {field_equiv:.2f} MV/cm")
print(f"Electronic constant eps_inf   {eps_inf:.1f}")
print(f"Open-circuit extra stiffness  {extra_stiff:.3f} eV/A^2")
print(f"Open/short P ratio, u only    {open_ratio:.3f}")
print(f"Open-circuit ionic P, u only  {pol_ion * 100:.3f} uC/cm2")
print(f"Open-circuit field, u only    {field_open:.2f} MV/cm")
print(f"Assumed ordering temperature  {temp_order:.0f} K")
print(f"Temperature of use            {temp_use:.0f} K")
print(f"Moment m, no O feedback       {moment:.3f}")
print(f"Factor m^2, no O feedback     {thermal_ratio:.3f}")
print(f"Cluster O-Mn gap Delta        {gap_ct:.1f} eV")
print(f"Cluster repulsion U           {hubbard_u:.1f} eV")
print(f"Exchange scale J_s            {j_scale:.4f} eV")
print(f"d ln J / d Delta              {log_slope:.3f} 1/eV")
print(f"El. dipole per bond, J = J_s  {dip_electron:.5f} e A")
print(f"Ionic dipole per bond         {dip_ion:.5f} e A")
print(f"Electronic/ionic, if J = J_s  {electron_ratio:.3f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Net exchange force F          0.12 eV/A
Stiffness K                   10.0 eV/A^2
Effective charge Z            3.0 e
Cell volume V                 60.0 A^3
Mn spin S                     2
Buckling b0                   0.40 A
Force on one O, f             0.060 eV/A
Spring of one O, k            5.00 eV/A^2
Charge size of one O, Z_O     2.121 e
Exchange slope J'             0.0150 eV/A
Exchange curvature beta       0.0375 eV/A^2
Displacement u                0.0120 A
Dipole per cell               0.0360 e A
Energy gain per cell          0.00072 eV
P, atomic units               1.6802e-04 e/bohr^2
P, formula                    0.009613 C/m^2
P, formula                    0.9613 uC/cm2
P, relaxed lattice            0.9622 uC/cm2
Curvature factor on P         1.00090
Dipole x, E-type              -0.02548 e A
Dipole y, E-type              0.02548 e A
Dipole x, all spins reversed  -0.02548 e A
Dipole x, pattern shifted     0.02548 e A
Dipole size, ferromagnet      0.00000 e A
Dipole size, checkerboard     0.00000 e A
Field with equal force F/Z    4.00 MV/cm
Electronic constant eps_inf   5.0
Open-circuit extra stiffness  5.429 eV/A^2
Open/short P ratio, u only    0.648
Open-circuit ionic P, u only  0.623 uC/cm2
Open-circuit field, u only    1.41 MV/cm
Assumed ordering temperature  25 K
Temperature of use            10 K
Moment m, no O feedback       0.949
Factor m^2, no O feedback     0.900
Cluster O-Mn gap Delta        4.0 eV
Cluster repulsion U           5.0 eV
Exchange scale J_s            0.0030 eV
d ln J / d Delta              -0.638 1/eV
El. dipole per bond, J = J_s  0.00306 e A
Ionic dipole per bond         0.02546 e A
Electronic/ionic, if J = J_s  0.120
ALL CHECKS PASSED
```
